# Piezoelectric polarization of biaxially strained (111) and (001) zinc-blende films: verification in Python

```python
"""
Result under test: a zinc-blende film under equal biaxial strain, with a
traction-free top face and zero electric field, has
    (111): P = 2 e14 s (1,1,1), so |P| = 2 sqrt(3) |e14 s|
    (001): P = 0
s    : tensor shear strain xy = yz = zx in the cubic axes
e14  : piezoelectric stress constant, P_x = 2 e14 strain_yz and cyclic
C11, C12, C44 : cubic elastic constants;  kappa : permittivity at fixed strain
Open circuit means zero normal electric displacement.
SI units inside the program; engineering units in the printed output.
"""
import itertools
import numpy as np
from scipy import constants as sc

identity = np.eye(3)
rng = np.random.default_rng(7)

# Rough, rounded parameters in the regime of cubic SiC on silicon
C11, C12, C44 = 390e9, 140e9, 250e9
e14 = 0.35
relative_permittivity = 9.7
kappa = relative_permittivity * sc.epsilon_0
in_plane = 0.002
thickness = 50e-9
gap_eV = 2.4
breakdown_field = 1.5e8
donor_density = 1e22
tunnel_mass = 0.2
expansion_mismatch = 1e-6
hot, room = 500.0, 300.0
band_density = 3e25
miscut_degrees = 4.0

# ---- Symmetry: average a random tensor over the operations of the bonds
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
bond_set = {tuple(b) for b in bonds.tolist()}
cubic_operations = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        cubic_operations.append(np.diag(signs) @ np.eye(3, dtype=int)[list(order)])
bond_operations = [R for R in cubic_operations
                   if {tuple(v) for v in (bonds @ R.T).tolist()} == bond_set]


def group_average(tensor, operations):
    total = sum(np.einsum('ia,jb,kc,abc->ijk', R, R, R, tensor)
                for R in operations)
    return total / len(operations)


all_different = np.zeros((3, 3, 3))
for triple in itertools.permutations(range(3)):
    all_different[triple] = 1.0
trial = rng.normal(size=(3, 3, 3))
trial = trial + trial.transpose(0, 2, 1)
averaged = group_average(trial, bond_operations)
assert len(bond_operations) == 24
assert abs(averaged[0, 1, 2]) > 1e-3
assert np.allclose(averaged, averaged[0, 1, 2] * all_different, atol=1e-13)
assert np.allclose(group_average(trial, cubic_operations), 0, atol=1e-13)

# ---- Full linear solve for a film of any orientation
piezo = e14 * all_different
stiffness = (C12 * np.einsum('ij,kl->ijkl', identity, identity)
             + C44 * (np.einsum('ik,jl->ijkl', identity, identity)
                      + np.einsum('il,jk->ijkl', identity, identity)))
for a in range(3):
    stiffness[a, a, a, a] += C11 - C12 - 2 * C44


def solve_film(normal, biaxial, open_circuit=False):
    """Return strain tensor, zero-field-type polarization e:strain, and field."""
    n = np.array(normal, float)
    n /= np.linalg.norm(n)

    def strain_of(unknown, imposed):
        b = unknown[:3]
        return (imposed * (identity - np.outer(n, n))
                + 0.5 * (np.outer(b, n) + np.outer(n, b)))

    def conditions(unknown, imposed):
        strain = strain_of(unknown, imposed)
        field = unknown[3]
        stress = (np.einsum('ijkl,kl->ij', stiffness, strain)
                  - np.einsum('kij,k->ij', piezo, field * n))
        displacement = kappa * field + n @ np.einsum('ijk,jk->i', piezo, strain)
        return np.append(stress @ n, displacement if open_circuit else field)

    matrix = np.array([conditions(column, 0.0) for column in np.eye(4)]).T
    unknown = np.linalg.solve(matrix, -conditions(np.zeros(4), biaxial))
    strain = strain_of(unknown, biaxial)
    return strain, np.einsum('ijk,jk->i', piezo, strain), unknown[3]


n111 = np.ones(3) / np.sqrt(3)
strain111, P111, _ = solve_film([1, 1, 1], in_plane)
strain001, P001, _ = solve_film([0, 0, 1], in_plane)
stiff_sum = C11 + 2 * C12 + 4 * C44
shear = -in_plane * (C11 + 2 * C12) / stiff_sum
perp111 = -in_plane * (2 * C11 + 4 * C12 - 4 * C44) / stiff_sum
perp001 = -2 * C12 / C11 * in_plane
expected111 = (in_plane * (identity - np.outer(n111, n111))
               + perp111 * np.outer(n111, n111))
assert np.allclose(strain111, expected111, rtol=0, atol=1e-14)
assert np.allclose([strain111[0, 1], strain111[1, 2], strain111[2, 0]],
                   shear, rtol=1e-10)
assert np.allclose(strain001, np.diag([in_plane, in_plane, perp001]),
                   rtol=0, atol=1e-14)
magnitude = 2 * np.sqrt(3) * abs(e14 * shear)
assert np.isclose(np.linalg.norm(P111), magnitude, rtol=1e-10)
assert np.linalg.norm(P001) < 1e-12 * magnitude

# All eight {111} normals: equal size, sign set by the face
for signs in itertools.product((1, -1), repeat=3):
    _, P_face, _ = solve_film(signs, in_plane)
    outward = P_face @ np.array(signs) / np.sqrt(3)
    assert np.isclose(outward, np.prod(signs) * np.sign(e14 * shear) * magnitude,
                      rtol=1e-10)

# Open circuit: coupled solve against the closed formula
_, _, field_open = solve_film([1, 1, 1], in_plane, open_circuit=True)
e_normal = 2 * e14 / np.sqrt(3)
C_normal = stiff_sum / 3
P_normal = P111 @ n111
field_formula = -P_normal / (kappa + e_normal**2 / C_normal)
assert np.isclose(field_open, field_formula, rtol=1e-9)
coupling = e_normal**2 / (C_normal * kappa)


# ---- Rigid-ion crystal with bond-stretching and bond-bending forces
def ion_polarization(strain, stretch=1.0, bend=0.2):
    """Relax one sublattice; charge per unstrained cell volume is one."""
    stretched = bonds @ (identity + strain).T

    def gradient(shift):
        r = stretched + shift
        total = np.zeros(3)
        for i in range(4):
            total += 4 * stretch * (r[i] @ r[i] - 3) * r[i]
            for j in range(i):
                total += 2 * bend * (r[i] @ r[j] + 1) * (r[i] + r[j])
        return total

    shift = np.array([0.02, -0.01, 0.03])
    h = 1e-4
    for _ in range(15):
        jacobian = np.array([(gradient(shift + h * axis) - gradient(shift - h * axis))
                             / (2 * h) for axis in identity]).T
        shift = shift - np.linalg.solve(jacobian, gradient(shift))
    assert np.linalg.norm(gradient(shift)) < 1e-12
    return shift / np.linalg.det(identity + strain)


tiny = 1e-6
simple_shear = np.zeros((3, 3))
simple_shear[1, 2] = simple_shear[2, 1] = tiny
ion_e14 = ion_polarization(simple_shear)[0] / (2 * tiny)
scale = tiny / in_plane
ion_P = ion_polarization(strain111 * scale)
ion_factor = np.linalg.norm(ion_P) / abs(ion_e14 * shear * scale)
# remaining difference is second order in the tiny strain
assert np.allclose(ion_P, 2 * ion_e14 * shear * scale * np.ones(3), rtol=1e-4)
assert abs(ion_factor - 2 * np.sqrt(3)) < 1e-3
ion_001 = np.linalg.norm(ion_polarization(strain001 * 0.02 / in_plane))
ion_111 = np.linalg.norm(ion_polarization(strain111 * 0.02 / in_plane))
assert ion_001 < 1e-12 and ion_111 > 1e-4
ion_full = np.linalg.norm(ion_polarization(strain111))
nonlinearity = ion_full / (2 * np.sqrt(3) * abs(ion_e14 * shear)) - 1

# ---- Sizes of neglected effects
sheet_density = magnitude / sc.e
drop = abs(field_open) * thickness
donor_fraction = donor_density * thickness / sheet_density
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass * sc.m_e) * (gap_eV * sc.e)**1.5
                   / (3 * sc.e * sc.hbar * abs(field_open)))
heat_fraction = -expansion_mismatch * (hot - room) / in_plane
intrinsic_sheet = (band_density * np.exp(-gap_eV * sc.e / (2 * sc.k * hot))
                   * thickness)
angle = np.radians(miscut_degrees)
tilted = np.array([np.sin(angle) / np.sqrt(2), np.sin(angle) / np.sqrt(2),
                   np.cos(angle)])
_, P_tilted, _ = solve_film(tilted, in_plane)
tilted_normal = abs(P_tilted @ tilted)
tilted_lateral = np.linalg.norm(P_tilted - (P_tilted @ tilted) * tilted)


def show(label, value, unit, style='.4g'):
    print(f"{label}: {value:{style}} {unit}".rstrip())


print("INPUTS (rough, rounded)")
show("C11", C11 / 1e9, "GPa")
show("C12", C12 / 1e9, "GPa")
show("C44", C44 / 1e9, "GPa")
show("e14", e14 * 100, "uC/cm2")
show("relative permittivity", relative_permittivity, "")
show("in-plane strain", in_plane * 100, "%")
show("film thickness", thickness * 1e9, "nm")
show("band gap", gap_eV, "eV")
show("breakdown field", breakdown_field / 1e8, "MV/cm")
show("background donor density", donor_density / 1e6, "cm^-3")
show("tunnelling mass", tunnel_mass, "electron masses")
show("film minus substrate thermal expansion", expansion_mismatch, "1/K")
show("room temperature", room, "K")
show("temperature of use", hot, "K")
show("effective band density of states", band_density / 1e6, "cm^-3")
print("RESULTS")
show("(111) normal strain", strain111[0, 0] * 100 + 2 * shear * 100, "%")
show("(111) cubic shear strain s", strain111[0, 1] * 100, "%")
show("(111) polarization along [111]", P_normal * 100, "uC/cm2")
show("(111) polarization magnitude", magnitude * 100, "uC/cm2")
show("(111) bound sheet density", sheet_density / 1e4, "charges/cm2")
show("(111) open-circuit field along [111]", field_open / 1e8, "MV/cm")
show("(111) voltage drop across film", drop, "V")
show("(001) normal strain", strain001[2, 2] * 100, "%")
show("(001) polarization magnitude", np.linalg.norm(P001) * 100, "uC/cm2", '.6f')
print("RIGID-ION TEST")
show("|P|/(|e14 s|) from relaxed crystal", ion_factor, "", '.5f')
show("2 sqrt(3)", 2 * np.sqrt(3), "", '.5f')
show("(001)/(111) polarization at 2% strain, below", max(ion_001 / ion_111, 1e-9), "")
print("NEGLECTED EFFECTS")
show("electromechanical stiffening", coupling * 100, "%")
show("rigid-ion nonlinearity at film strain", nonlinearity * 100, "%")
show("donor charge / bound charge", donor_fraction * 100, "%")
show("field / breakdown field", abs(field_open) / breakdown_field * 100, "%")
show("interband tunnelling exponent", tunnel_exponent, "")
show("polarization change on heating", heat_fraction * 100, "%")
show("intrinsic sheet density when hot", intrinsic_sheet / 1e4, "cm^-2")
show("(001) miscut toward [110]", miscut_degrees, "degrees")
show("miscut (001) normal polarization", tilted_normal * 100, "uC/cm2")
show("miscut (001) lateral polarization", tilted_lateral * 100, "uC/cm2")
print("all tests passed")
```

Running it gives:

```
INPUTS (rough, rounded)
C11: 390 GPa
C12: 140 GPa
C44: 250 GPa
e14: 35 uC/cm2
relative permittivity: 9.7
in-plane strain: 0.2 %
film thickness: 50 nm
band gap: 2.4 eV
breakdown field: 1.5 MV/cm
background donor density: 1e+16 cm^-3
tunnelling mass: 0.2 electron masses
film minus substrate thermal expansion: 1e-06 1/K
room temperature: 300 K
temperature of use: 500 K
effective band density of states: 3e+19 cm^-3
RESULTS
(111) normal strain: -0.04072 %
(111) cubic shear strain s: -0.08024 %
(111) polarization along [111]: -0.09729 uC/cm2
(111) polarization magnitude: 0.09729 uC/cm2
(111) bound sheet density: 6.072e+11 charges/cm2
(111) open-circuit field along [111]: 0.1129 MV/cm
(111) voltage drop across film: 0.5644 V
(001) normal strain: -0.1436 %
(001) polarization magnitude: 0.000000 uC/cm2
RIGID-ION TEST
|P|/(|e14 s|) from relaxed crystal: 3.46409
2 sqrt(3): 3.46410
(001)/(111) polarization at 2% strain, below: 1e-09
NEGLECTED EFFECTS
electromechanical stiffening: 0.3416 %
rigid-ion nonlinearity at film strain: -0.5315 %
donor charge / bound charge: 8.234 %
field / breakdown field: 7.526 %
interband tunnelling exponent: 1006
polarization change on heating: -10 %
intrinsic sheet density when hot: 120.4 cm^-2
(001) miscut toward [110]: 4 degrees
miscut (001) normal polarization: 0.0005905 uC/cm2
miscut (001) lateral polarization: 0.008403 uC/cm2
all tests passed
```
